# Atomic ZORA: gauge independence, matrix symmetrization, and collapse near linear dependence, part 1

(Sections cited here and not found follow in the second part.)

## 1. An electron in a constant potential

Hartree atomic units are used throughout, \(\mathbf p=-i\nabla\), and energies are counted from the rest energy \(c^2\). Take an electron in a potential that has the same value \(v_0\) everywhere. The scalar zeroth-order regular approximation (ZORA) has the Hamiltonian

\[ H=\mathbf p\cdot K[v]\,\mathbf p+v,\qquad K[v]=\frac{c^2}{2c^2-v}. \]

For constant \(v_0\) the factor \(K\) is a number, a plane wave \(e^{i\mathbf k\cdot\mathbf r}\) is an eigenfunction, and

\[ \varepsilon=\frac{c^2k^2}{2c^2-v_0}+v_0,\qquad \frac{d\varepsilon}{dv_0}=1+\frac{c^2k^2}{(2c^2-v_0)^2}. \]

A constant potential exerts no force, so a change of \(v_0\) should move every level by the same amount and the derivative should be exactly 1. Here it exceeds 1 by an amount that grows with \(k^2\), so the spacing of two levels depends on where the zero of the potential was put. This is the gauge dependence of ZORA. The Dirac equation does not have it: its plane-wave energies obey \((\varepsilon-v_0)(\varepsilon-v_0+2c^2)=c^2k^2\), which contains only \(\varepsilon-v_0\).

The repair is plain in this case. If the \(v_0\) inside \(K\) is replaced by a reference value \(v_{\rm ref}\) that is fixed once and for all, then \(\varepsilon=c^2k^2/(2c^2-v_{\rm ref})+v_0\) and \(d\varepsilon/dv_0=1\). The price is equally plain: the answer now depends on the choice of \(v_{\rm ref}\). Atomic ZORA is this repair carried out in a molecule, with the potential of a free atom as the reference. A molecule has several atoms and so several references, and the rule that decides which one is used produces a matrix that is not Hermitian.

## 2. Where the gauge dependence comes from

The Dirac equation for large and small components \(\psi_L,\psi_S\) in a scalar potential \(v(\mathbf r)\) reads

\[ (v-\varepsilon)\psi_L+c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_S=0,\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,\psi_L+(v-\varepsilon-2c^2)\psi_S=0 . \]

The second equation has no derivative of \(\psi_S\) and gives \(\psi_S=c\,(2c^2+\varepsilon-v)^{-1}\boldsymbol\sigma\cdot\mathbf p\,\psi_L\). Inserting this in the first,

\[ \Big[\boldsymbol\sigma\cdot\mathbf p\,\frac{c^2}{2c^2+\varepsilon-v}\,\boldsymbol\sigma\cdot\mathbf p+v-\varepsilon\Big]\psi_L=0 . \tag{1} \]

Equation (1) is exact and contains only \(v-\varepsilon\). Writing \((2c^2-v+\varepsilon)^{-1}=(2c^2-v)^{-1}[1+\varepsilon/(2c^2-v)]^{-1}\) and replacing the square bracket by 1 gives ZORA. That step treats \(\varepsilon\) and \(v\) differently, and it is the only step that breaks the invariance.

The identity \((\boldsymbol\sigma\cdot\mathbf a)(\boldsymbol\sigma\cdot\mathbf b)=\mathbf a\cdot\mathbf b+i\boldsymbol\sigma\cdot(\mathbf a\times\mathbf b)\), with \(\mathbf a=\mathbf p\) and \(\mathbf b=K\mathbf p\), splits the kinetic term. Since \(\mathbf p\times(K\mathbf p\psi)=-i\nabla K\times\mathbf p\psi+K\,\mathbf p\times\mathbf p\,\psi\) and the last term is zero,

\[ \boldsymbol\sigma\cdot\mathbf p\,K\,\boldsymbol\sigma\cdot\mathbf p=\mathbf p\cdot K\mathbf p+\boldsymbol\sigma\cdot(\nabla K\times\mathbf p). \]

The second term is spin-orbit coupling. It is dropped from here on, which leaves the scalar Hamiltonian of part 1. We assume \(v<2c^2\) everywhere, so that \(K>0\).

The size of the gauge error follows from the Hellmann-Feynman theorem. For a real normalized eigenfunction, one integration by parts gives \(\varepsilon=\int(K|\nabla\psi|^2+v\psi^2)\,d^3r\). Let \(v\to v+\Delta\) with constant \(\Delta\). The energy is stationary under normalized changes of \(\psi\), so only the explicit dependence on \(\Delta\) counts. With \(dK/dv=c^2/(2c^2-v)^2\),

\[ \frac{d\varepsilon}{d\Delta}=1+\int\frac{c^2}{(2c^2-v)^2}\,|\nabla\psi|^2\,d^3r. \tag{2} \]

The same holds in a fixed finite basis, because the stationarity holds there too. Where \(|v|\ll 2c^2\) the fraction is \(1/(4c^2)\), and \(\int|\nabla\psi|^2=2\langle T\rangle\) with \(\langle T\rangle\) the nonrelativistic kinetic energy, so

\[ \frac{d\varepsilon}{d\Delta}-1\approx\frac{\langle T\rangle}{2c^2}. \tag{3} \]

The excess is positive and largest for core states. This matters in chemistry because a neighbouring atom adds to the core region a potential whose average changes with the bond length. Full ZORA responds to this average as it does to a gauge shift, which gives a spurious geometry-dependent energy.

## 3. Definition of atomic ZORA

Let \(\varphi_j\) be real, normalized basis functions, each centred on an atom \(a(j)\), with overlap matrix \(S_{ij}=\int\varphi_i\varphi_j\). For every atom \(a\) let \(v_a(r_a)\), with \(r_a=|\mathbf r-\mathbf R_a|\), be the spherical Kohn-Sham potential of the isolated neutral atom, with its zero fixed by \(v_a(\infty)=0\). It is computed once, it moves rigidly with the nucleus, and it does not depend on the molecular potential \(v\). Put \(K_a=K[v_a]\). Atomic ZORA prescribes that the kinetic operator acting on a basis function uses the potential of the atom that carries this function:

\[ \hat t\,\varphi_j:=\mathbf p\cdot K_{a(j)}\,\mathbf p\,\varphi_j . \tag{4} \]

An orbital \(\psi=\sum_jc_j\varphi_j\) is required to satisfy \(\sum_jc_j(\hat t+v-\varepsilon)\varphi_j=0\) after projection on each \(\varphi_i\), which gives

\[ (T+V)\,c=\varepsilon S\,c,\qquad T_{ij}=\langle\varphi_i|\mathbf p\cdot K_{a(j)}\mathbf p|\varphi_j\rangle,\qquad V_{ij}=\int\varphi_i v\varphi_j . \tag{5} \]

The full potential \(v\) still stands in \(V\). Only the denominator of the kinetic term is frozen.

With \(b=a(j)\), \(\mathbf p\cdot K_b\mathbf p\,\varphi_j=-\nabla\cdot(K_b\nabla\varphi_j)\). The product rule and \(\nabla K_b=(dK_b/dr_b)\,\hat{\mathbf r}_b\) give the strong form

\[ T_{ij}=-\int\varphi_i\Big[K_b\nabla^2\varphi_j+\frac{dK_b}{dr_b}\,\hat{\mathbf r}_b\cdot\nabla\varphi_j\Big]d^3r,\qquad \frac{dK_b}{dr_b}=\frac{c^2}{(2c^2-v_b)^2}\frac{dv_b}{dr_b}. \tag{6} \]

For the weak form use \(\varphi_i\nabla\cdot(K_b\nabla\varphi_j)=\nabla\cdot(\varphi_iK_b\nabla\varphi_j)-K_b\nabla\varphi_i\cdot\nabla\varphi_j\). The divergence becomes a surface integral at infinity, where the basis functions vanish, and one over a small sphere of radius \(\rho\) around nucleus \(b\), where \(v_b\) is singular. There \(v_b\to-Z_b/r_b\), so \(K_b\to c^2r_b/(2c^2r_b+Z_b)\), which is bounded and goes to zero at the nucleus. For basis functions with bounded values and gradients (Gaussians, for example) the surface term is at most of order \(\rho^3\) and vanishes. Therefore

\[ T_{ij}=G^{a(j)}_{ij},\qquad G^a_{ij}=\int K_a\,\nabla\varphi_i\cdot\nabla\varphi_j\,d^3r . \tag{7} \]

Each \(G^a\) is a symmetric matrix over the whole basis. The matrix \(T\) takes its column \(j\) from \(G^{a(j)}\).

Three limits fix the meaning. For \(c\to\infty\) every \(K_a\to\tfrac12\) and \(T\) becomes the ordinary kinetic-energy matrix. For a single atom with \(v=v_a\) there is one \(K\), and (5) is ZORA itself. For atoms pulled far apart the off-site blocks vanish and each neutral spherical atom is described by its own ZORA. The on-site blocks of \(T\) do not depend on the geometry at all.

Comparison with (1) shows what is approximated. The exact denominator is \(2c^2-(v-\varepsilon)\) and atomic ZORA uses \(2c^2-v_a\), so the small parameter is \((v-\varepsilon-v_a)/(2c^2-v_a)\). Near nucleus \(a\) the singular parts of \(v\) and \(v_a\) cancel, and the parameter is small for valence states. Close to another nucleus \(b\) it is not small, because \(v-v_a\approx v_b\) diverges there while \(2c^2-v_a\) stays finite; the approximation relies on the functions of atom \(a\) having little weight in that small region. For a deep core level of atom \(a\), \(v-v_a\) is smooth over the core and shifts \(\varepsilon\) by about its average there, so \(v-\varepsilon-v_a\) is close to minus the level of the free atom, and the parameter is as large as in ZORA for the free atom. Atomic ZORA removes the gauge dependence. It does not remove the ZORA error of core levels.

## 4. Gauge independence

Let \(v\to v+\Delta\). By construction \(T\) contains only the \(v_a\), so it does not change, while \(V_{ij}\to V_{ij}+\Delta S_{ij}\). If \(c\) solves (5), then

\[ (T+V+\Delta S)\,c=\varepsilon Sc+\Delta Sc=(\varepsilon+\Delta)\,S\,c . \tag{8} \]

Every eigenvector survives and every eigenvalue moves by exactly \(\Delta\), in any basis and for any size of \(\Delta\). No symmetry of \(T\) was used, so (8) holds for \(T\) as defined and for any matrix built from \(T\) alone, in particular for the symmetrized one of part 5.

In a Kohn-Sham calculation with the symmetrized matrix \(T_s\), the Fock matrix is \(F[P]=T_s+V_{\rm ext}+J[P]+V_{xc}[P]\), with \(P\) the density matrix of the occupied orbitals. A shift of the external potential gives \(F'[P]=F[P]+\Delta S\) at every \(P\). By (8) the two matrices have the same eigenvectors in the same order, so a self-consistent \(P\) of one problem is a self-consistent \(P\) of the other. In the energy \(E={\rm tr}\,P(T_s+V_{\rm ext})+E_H[P]+E_{xc}[P]\) only one term changes, by \(\Delta\,{\rm tr}\,PS=N\Delta\) for \(N\) electrons:

\[ E\to E+N\Delta . \tag{9} \]

The statement has a limit. The invariance is under shifts of the molecular potential. The zero of the reference potentials is a convention, and results depend on it. Shift all \(v_a\to v_a+\delta\) at fixed \(v\). The Hellmann-Feynman argument for the symmetric problem gives \(d\varepsilon/d\delta=c^{\rm T}(dT_s/d\delta)\,c\), and with (11) below

\[ \frac{d\varepsilon}{d\delta}=\sum_{ij}c_ic_j\int\tfrac12\big(K'_{a(i)}+K'_{a(j)}\big)\nabla\varphi_i\cdot\nabla\varphi_j\,d^3r,\qquad K'_a=\frac{c^2}{(2c^2-v_a)^2}. \tag{10} \]

With \(K'_a\approx1/(4c^2)\) this is again \(\langle T\rangle/2c^2\), the quantity in (3). The levels are about as sensitive to the zero of the \(v_a\) as full-ZORA levels are to the zero of \(v\). The gain is that the zero of \(v_a\) is fixed once for each element, while the potential that the surroundings add to \(v\) changes with the geometry. If the \(v_a\) of two calculations differ by a small constant \(\delta\), their levels differ by \(\delta\) times (10), about \(\delta\langle T\rangle/2c^2\), for no physical reason. To keep such terms out of energy differences, use the same \(v_a\), with the same zero, the same functional and the same occupation, in all the calculations compared.

## 5. The symmetric and antisymmetric parts

Write \(T=T_s+A\) with \(T_s=\tfrac12(T+T^{\rm T})\) and \(A=\tfrac12(T-T^{\rm T})\). From (7), \(T_{ji}=G^{a(i)}_{ji}=G^{a(i)}_{ij}\), because \(G^a\) is symmetric. Hence

\[ T_{s,ij}=\int\tfrac12\big(K_{a(i)}+K_{a(j)}\big)\nabla\varphi_i\cdot\nabla\varphi_j,\qquad A_{ij}=\int\tfrac12\big(K_{a(j)}-K_{a(i)}\big)\nabla\varphi_i\cdot\nabla\varphi_j . \tag{11} \]

If \(i\) and \(j\) are on the same atom, \(A_{ij}=0\). For different atoms, bringing the two fractions to a common denominator,

\[ K_b-K_a=c^2\,\frac{(2c^2-v_a)-(2c^2-v_b)}{(2c^2-v_a)(2c^2-v_b)}=\frac{c^2(v_b-v_a)}{(2c^2-v_a)(2c^2-v_b)}\approx\frac{v_b-v_a}{4c^2}. \tag{12} \]

So \(A=O(c^{-2})\), the same order as the relativistic correction \(K-\tfrac12=v/[2(2c^2-v)]\approx v/4c^2\) itself. It is small in absolute terms, but within an off-site block it is not a small fraction of the correction. It is a mistake to expect \(A=0\) for a homonuclear molecule: \(K_a\) and \(K_b\) are then the same function about different centres, and (12) is not zero. Only special elements vanish. For two equal s functions on the two atoms, inversion through the bond centre leaves \(\nabla\varphi_i\cdot\nabla\varphi_j\) unchanged and reverses \(K_b-K_a\), so the integral is zero.

The arithmetic mean is the symmetrization that the energy expression selects. For real \(c\), \(c^{\rm T}Ac=(c^{\rm T}Ac)^{\rm T}=c^{\rm T}A^{\rm T}c=-c^{\rm T}Ac\), so \(c^{\rm T}Ac=0\) and \(c^{\rm T}Tc=c^{\rm T}T_sc\). Making \(c^{\rm T}(T+V)c-\varepsilon\,c^{\rm T}Sc\) stationary gives \((T+T^{\rm T}+2V)c=2\varepsilon Sc\), that is

\[ H_sc=\varepsilon Sc,\qquad H_s=T_s+V . \tag{13} \]

The projected equation (5) and the stationarity of the energy are thus different conditions, and they differ by \(A\). Orbitals from (5) do not make the energy stationary. Orbitals from (13) do.

## 6. What \(A\) does to the levels

Let \(C\) hold the real eigenvectors of (13), with \(C^{\rm T}SC=1\) and \(C^{\rm T}H_sC={\rm diag}(\varepsilon_n)\). Putting \(c=Cx\) in (5) and multiplying by \(C^{\rm T}\) gives an ordinary eigenvalue problem for \({\rm diag}(\varepsilon)+\lambda\mathcal A\), with \(\mathcal A=C^{\rm T}AC\) real and antisymmetric and \(\lambda=1\) a counting parameter:

\[ \varepsilon_mx_m+\lambda\sum_k\mathcal A_{mk}x_k=E\,x_m . \]

Take a non-degenerate level \(n\), fix \(x_n=1\), and expand \(x_m=\lambda x_m^{(1)}+\dots\) for \(m\ne n\) and \(E=\varepsilon_n+\lambda E^{(1)}+\lambda^2E^{(2)}+\dots\). Row \(n\) is \(E=\varepsilon_n+\lambda\mathcal A_{nn}+\lambda\sum_{k\ne n}\mathcal A_{nk}x_k\). An antisymmetric matrix has a zero diagonal, so \(E^{(1)}=0\). Row \(m\ne n\) at first order is \(\varepsilon_mx_m^{(1)}+\mathcal A_{mn}=\varepsilon_nx_m^{(1)}\), so

\[ x_m^{(1)}=\frac{\mathcal A_{mn}}{\varepsilon_n-\varepsilon_m}. \tag{14} \]

Inserting this in row \(n\) and using \(\mathcal A_{nm}=-\mathcal A_{mn}\),

\[ E^{(2)}=\sum_{m\ne n}\frac{\mathcal A_{nm}\mathcal A_{mn}}{\varepsilon_n-\varepsilon_m}=-\sum_{m\neq n}\frac{\mathcal A_{mn}^2}{\varepsilon_n-\varepsilon_m}. \]

All odd orders vanish. A determinant equals that of the transposed matrix, so \(\det[{\rm diag}(\varepsilon)+\lambda\mathcal A-E]=\det[{\rm diag}(\varepsilon)-\lambda\mathcal A-E]\), and the spectra at \(\lambda\) and \(-\lambda\) coincide. For small \(\lambda\) there is exactly one eigenvalue near a non-degenerate \(\varepsilon_n\), so \(E(\lambda)=E(-\lambda)\). With \(\varepsilon_n^{\rm NH}\) the level of the non-Hermitian problem,

\[ \varepsilon_n^{\rm NH}-\varepsilon_n=-\sum_{m\ne n}\frac{\mathcal A_{mn}^2}{\varepsilon_n-\varepsilon_m}+O(\mathcal A^4). \tag{15} \]

The shift is \(O(c^{-4})\), one order beyond the leading relativistic correction. Its sign is opposite to the familiar one: a symmetric coupling pushes two levels apart, an antisymmetric coupling pulls them together. By (15) the lowest level of the non-Hermitian problem lies above the lowest level of \(H_s\), or coincides with it if \(A\) does not couple that level to any other.

## 7. What \(A\) does to the orbitals

The eigenvectors change at first order, by (14). For two levels 1 and 2 the right eigenvectors are \(x^{[1]}=e_1+\sum_{m\ne1}e_m\mathcal A_{m1}/(\varepsilon_1-\varepsilon_m)\) and \(x^{[2]}=e_2+\sum_{m\neq2}e_m\mathcal A_{m2}/(\varepsilon_2-\varepsilon_m)\). Since \(C^{\rm T}SC=1\), the overlap of the orbitals is the dot product of the \(x\) vectors. At first order it is component 2 of \(x^{[1]}\) plus component 1 of \(x^{[2]}\):

\[ c_1^{\rm T}Sc_2=\frac{\mathcal A_{21}}{\varepsilon_1-\varepsilon_2}+\frac{\mathcal A_{12}}{\varepsilon_2-\varepsilon_1}=\frac{2\mathcal A_{12}}{\varepsilon_2-\varepsilon_1}. \tag{16} \]

For a symmetric perturbation the two terms would cancel. Here numerator and denominator both change sign, and the terms add. The orbitals are non-orthogonal at \(O(c^{-2})\), and the density of their determinant is no longer a sum of squared orbitals. The left eigenvectors are the right eigenvectors of the transposed matrix, so they follow from (14) with \(\mathcal A\to-\mathcal A\). The product \(\psi_n^L\psi_n^R=(\psi_n-\chi)(\psi_n+\chi)+O(\mathcal A^2)=\psi_n^2+O(\mathcal A^2)\), with \(\chi=\sum_mx_m^{(1)}\psi_m\), has no first-order term. The symmetric problem therefore yields, up to \(O(c^{-4})\), the density that a consistent treatment with left and right vectors would give. A code that hands only one triangle of \(T\) to a symmetric eigensolver solves neither problem: it uses \(T_s\pm A\) above the diagonal and mirrors it, which is a symmetric \(O(c^{-2})\) change of \(T_s\) that moves levels at first order and depends on the order in which the atoms were listed.

The expansion fails when two levels are close. Keep two levels with mean \(\bar\varepsilon\), gap \(g\) and coupling \(a\):

\[ \det\begin{pmatrix}\bar\varepsilon-g/2-E&a\\-a&\bar\varepsilon+g/2-E\end{pmatrix}=(\bar\varepsilon-E)^2-\frac{g^2}{4}+a^2=0,\qquad E=\bar\varepsilon\pm\sqrt{\frac{g^2}{4}-a^2}. \tag{17} \]

The attraction found in (15) closes the gap at \(2|a|=g\), and for \(2|a|>g\) the energies are a complex-conjugate pair. At exact degeneracy they are \(\bar\varepsilon\pm ia\), of first order in \(A\). Symmetry can forbid this. In a linear molecule all \(K_a\) are invariant under reflection in a plane through the axis, so \(A\) does not couple \(\pi_x\) to \(\pi_y\). Close levels of the same symmetry have no such protection. The argument of part 6 also used real vectors. For Bloch sums at a general wave vector the matrix \(A\) is complex and anti-Hermitian, and \(c^\dagger Ac\) is purely imaginary and need not vanish. The Hermitian part \(\tfrac12(T+T^\dagger)\) removes all of these defects: its levels are real and its orbitals orthonormal.

Atomic ZORA is exactly invariant under constant shifts of the molecular potential, and symmetrizing its matrix gives real levels and orthonormal orbitals, with non-degenerate levels changed only at \(O(c^{-4})\). It remains to see whether the symmetrized matrix belongs to a true operator, what happens near linear dependence of the basis, and how large the effects are in LiH.
